APPENDIX: TEMPERATURE, DRIFT AND DENSITY OF A POTASSIUM VAPOUR FROM TWO SOUND PULSES

A.1 Readings and unknowns

Potassium vapour flows steadily along a straight tube, past a gauge A and then past a gauge B. A weak plane pressure pulse is timed from A to B, with the flow, and a second one from B to A, against it. The readings below are made for the exercise and rounded as data are; each ± is a standard uncertainty that includes the rounding.

Gauge separation: L = 500.0 ± 0.3 mm
Transit time with the flow: τ₊ = 0.7759 ± 0.0005 ms
Transit time against the flow: τ₋ = 0.8273 ± 0.0005 ms
Static pressure: p₀ = 20.0 ± 0.1 kPa

Sought are the temperature T, the drift speed u and the number density n of the vapour. These three numbers fix a Maxwellian that drifts along the tube. The link between them and the readings follows from the Boltzmann equation.

The model rests on these premises. Every particle is a potassium atom of mass m = 39.098 amu without internal energy. Atoms meet in elastic binary collisions and are uncorrelated before they collide. The undisturbed vapour is uniform between the gauges, no external force acts along the tube, and the walls exert no drag and pass no heat.

A.2 The transfer equation

Let f(r, v, t) be the velocity distribution, normalised so that ∫f d³v = n. An average is ⟨ψ⟩ = (1/n)∫ψ f d³v. Repeated indices are summed over the three Cartesian directions, and ∂ⱼ is the derivative along direction j. With a force F on each atom that does not depend on v, the Boltzmann equation reads

∂f/∂t + vⱼ ∂ⱼf + (Fⱼ/m) ∂f/∂vⱼ = C[f],

where C[f] is the collision term. Multiply by a function ψ(v) and integrate over velocity. Since ψ depends on neither position nor time, the first two terms become ∂(n⟨ψ⟩)/∂t and ∂ⱼ(n⟨vⱼψ⟩). The force term is integrated by parts. If ψf vanishes fast enough at large speed for the surface term to drop out, then

∫ψ (Fⱼ/m) ∂f/∂vⱼ d³v = −n (Fⱼ/m)⟨∂ψ/∂vⱼ⟩.

The result is Maxwell's transfer equation:

∂(n⟨ψ⟩)/∂t + ∂ⱼ(n⟨vⱼψ⟩) − n (Fⱼ/m)⟨∂ψ/∂vⱼ⟩ = ∫ψ C[f] d³v.

A.3 The collision moment

Let two atoms with velocities v and v₁ leave a collision with v′ and v₁′. Write g for their relative speed and σ for the differential cross-section. The collision term is

C[f] = ∫∫ (f′f₁′ − f f₁) g σ dΩ d³v₁,

where f₁ means f(v₁), and so on. In the integral of ψC, the labels of the two atoms may be exchanged. The velocities before and after the collision may also be exchanged, because g, σ and the volume element d³v d³v₁ are the same for a collision and its inverse; this second exchange reverses the sign of the bracket. The mean of the four equivalent forms is

∫ψ C d³v = ¼ ∫∫∫ (ψ + ψ₁ − ψ′ − ψ₁′)(f′f₁′ − f f₁) g σ dΩ d³v d³v₁.

The right side vanishes if the sum of ψ over the two atoms is the same before and after the collision. An elastic collision preserves number, momentum and kinetic energy. Hence the collision moment is zero for ψ = m, ψ = mvᵢ and ψ = mv²/2.

A.4 The conservation laws

Define the mass density ρ = mn, the mean velocity uᵢ = ⟨vᵢ⟩ and the peculiar velocity wᵢ = vᵢ − uᵢ, for which ⟨wᵢ⟩ = 0. Define further

pressure tensor: Pᵢⱼ = ρ⟨wᵢwⱼ⟩,
heat flux: qⱼ = ½ρ⟨wⱼw²⟩,
temperature: (3/2)kT = ½m⟨w²⟩,

where k is the Boltzmann constant.

For ψ = m the transfer equation gives

∂ρ/∂t + ∂ⱼ(ρuⱼ) = 0.

With the derivative along the flow, D/Dt = ∂/∂t + uⱼ∂ⱼ, this is

Dρ/Dt = −ρ ∂ⱼuⱼ.   (mass)

For ψ = mvᵢ, the flux is ρ⟨vᵢvⱼ⟩ = ρuᵢuⱼ + Pᵢⱼ, so that

∂(ρuᵢ)/∂t + ∂ⱼ(ρuᵢuⱼ + Pᵢⱼ) = nFᵢ.

Subtracting uᵢ times the mass balance leaves

ρ Duᵢ/Dt = −∂ⱼPᵢⱼ + nFᵢ.   (momentum)

For ψ = mv²/2, the density is E = ½ρu² + (3/2)nkT. In the flux, expand v² = u² + 2uᵢwᵢ + w² and vⱼ = uⱼ + wⱼ; terms with a single factor w average to zero. What remains is

∂E/∂t + ∂ⱼ(uⱼE + Pᵢⱼuᵢ + qⱼ) = nFᵢuᵢ.

By the mass balance, the first term and the divergence of uⱼE add up to ρ D(E/ρ)/Dt, where E/ρ = ½u² + 3kT/(2m). The momentum law multiplied by uᵢ is

ρ D(½u²)/Dt = −uᵢ∂ⱼPᵢⱼ + nFᵢuᵢ.

Subtracting it removes the work of the force and the bulk kinetic energy. Because ∂ⱼ(Pᵢⱼuᵢ) − uᵢ∂ⱼPᵢⱼ = Pᵢⱼ∂ⱼuᵢ, the remainder is

(3/2) n k DT/Dt = −∂ⱼqⱼ − Pᵢⱼ ∂ⱼuᵢ.   (heat)

These five scalar equations hold for any f that meets the premises. They do not yet determine the motion, since Pᵢⱼ and qⱼ are further unknowns.

A.5 The Euler limit

Measure lengths and times in units set by the flow, and let ε be the ratio of mean free path to flow length. The collision term then carries a factor 1/ε. Assume the expansion f = f⁽⁰⁾ + εf⁽¹⁾ + … . At order 1/ε the Boltzmann equation demands C[f⁽⁰⁾] = 0. By Boltzmann's H-theorem, a positive, smooth and decaying solution of this condition is a local Maxwellian,

f⁽⁰⁾ = n (m/2πkT)^(3/2) exp(−mw²/2kT),

where n, u and T may vary in space and time. The collision moments of the five invariants vanish, so the conservation laws at order ε⁰ contain f⁽⁰⁾ alone.

The Maxwellian is isotropic in w, and each component has ⟨wᵢ²⟩ = kT/m. Therefore

Pᵢⱼ = p δᵢⱼ with p = nkT, and qⱼ = 0.

The heat equation reduces to (3/2)nk DT/Dt = −nkT ∂ⱼuⱼ. The mass law replaces −n∂ⱼuⱼ by Dn/Dt, which gives

(3/2) D(ln T)/Dt = D(ln n)/Dt.

Along the path of a fluid element T is thus proportional to n^(2/3). Since p = nkT, the pressure is proportional to ρ^(5/3) along the same path, or

Dp/Dt = (5p/3ρ) Dρ/Dt = −(5/3) p ∂ⱼuⱼ.

A.6 Sound in the drifting vapour

Let x run along the tube from A to B. The undisturbed vapour has constant density ρ₀, pressure p₀ and drift speed u. A weak plane pulse adds ρ′, p′ and u′, whose products are dropped. With D₀ = ∂/∂t + u∂/∂x and F = 0, the Euler equations become

D₀ρ′ = −ρ₀ ∂u′/∂x,
ρ₀ D₀u′ = −∂p′/∂x,
D₀p′ = −(5/3)p₀ ∂u′/∂x.

Define c₀ by c₀² = 5p₀/(3ρ₀) and form the combinations J± = p′ ± ρ₀c₀u′. Adding the last equation to ±c₀ times the second gives

D₀J± = −ρ₀c₀² ∂u′/∂x ∓ c₀ ∂p′/∂x = ∓c₀ ∂J±/∂x.

Hence J₊ travels unchanged at velocity u + c₀, and J₋ at velocity u − c₀. The pressure disturbance is p′ = ½(J₊ + J₋), the sum of a part that moves at u + c₀ and a part that moves at u − c₀. For u < c₀ the first part runs from A towards B and the second from B towards A, so the pulse timed with the flow is a J₊ pulse and the one timed against it a J₋ pulse. With p₀ = nkT and ρ₀ = mn the sound speed is

c₀ = √(5kT/3m).

It depends on the temperature and the atomic mass, but not on the density at fixed temperature.

A.7 Inversion of the readings

For u < c₀ the two transit times are

τ₊ = L/(c₀ + u),  τ₋ = L/(c₀ − u).

The half-sum and half-difference of L/τ₊ and L/τ₋ separate the unknowns:

c₀ = (L/2)(1/τ₊ + 1/τ₋),
u = (L/2)(1/τ₊ − 1/τ₋).

The sound speed then yields the temperature, and the static pressure yields the density:

T = 3mc₀²/(5k),
n = p₀/(kT) = 5p₀/(3mc₀²).

The readings give c₀ = 624.4 m/s and u = 20.02 m/s, which satisfies u < c₀. The inferred temperature is T = 1100.0 K, and the number density is n = 1.317 × 10²⁴ m⁻³. The corresponding mass density is ρ₀ = 0.0855 kg/m³.

The temperature depends on the closure. Suppose the heat equation were replaced by a constant temperature. Then p′ = (kT/m)ρ′, the factor 5/3 in the linear pressure equation would become 1, and the sound speed would be √(kT/m). The same transit times would be read as a temperature of 1833 K, larger by the factor 5/3.

A.8 How the data errors carry through

Treat the errors of L, τ₊, τ₋ and p₀ as independent, take m as error-free, and keep first-order changes. Let σ_τ be the uncertainty of each transit time and σ_L that of the separation. The derivatives, written with c₀ and u in place of the times, are

∂c₀/∂τ₊ = −(c₀ + u)²/(2L),  ∂c₀/∂τ₋ = −(c₀ − u)²/(2L),  ∂c₀/∂L = c₀/L,
∂u/∂τ₊ = −(c₀ + u)²/(2L),  ∂u/∂τ₋ = +(c₀ − u)²/(2L),  ∂u/∂L = u/L.

The squares of the two time derivatives have the same sum for c₀ and for u. Timing therefore contributes the same variance to both speeds:

V_τ = σ_τ² (c₀⁴ + 6c₀²u² + u⁴)/(2L²).

The total variances and the covariance are

σ_c² = V_τ + c₀²σ_L²/L²,
σ_u² = V_τ + u²σ_L²/L²,
cov(c₀, u) = [2c₀u(c₀² + u²)σ_τ² + c₀u σ_L²]/L².

Timing contributes √V_τ = 0.277 m/s to each speed. The separation contributes 0.375 m/s to c₀ and 0.0120 m/s to u. The length error is thus the larger part of σ_c, while timing is the larger part of σ_u. In total, σ_c = 0.466 m/s and σ_u = 0.277 m/s. As a fraction of the inferred value, the drift speed is less well determined than the sound speed: 1.4 percent against 0.075 percent.

Because T is proportional to c₀², its relative error is twice that of c₀:

σ_T/T = 2σ_c/c₀.

The density is p₀/(kT), and the pressure error is independent of the acoustic errors. Hence

(σ_n/n)² = (σ_p/p₀)² + (σ_T/T)².

These relations give σ_T = 1.6 K and σ_n = 6.9 × 10²¹ m⁻³. The first-order rule for T can be checked by shifting τ₊, τ₋ and L in turn up and down by one standard uncertainty. The half-differences of the recomputed temperatures, added in quadrature, give 1.6 K.

The three inferred parameters share data, so their errors are correlated. The correlation coefficient of T and u equals that of c₀ and u, since T rises with c₀; it is 0.11. An upward error in T lowers n at fixed pressure, and the coefficient of T and n is

r(T, n) = −(σ_T/T)/(σ_n/n) = −0.29.

In the product nT = p₀/k the acoustic errors cancel, and its relative uncertainty is that of the pressure, 0.50 percent. Computing the uncertainty of nT from σ_n and σ_T without their negative covariance would overstate it.

The variance formula also shows which reading to improve for a better temperature. Halving σ_τ would reduce σ_T to 1.41 K, whereas halving σ_L would reduce it to 1.18 K. For these data the separation is the better choice.

A.9 A delay common to both times

A trigger delay acts on both transit times together and is not described by independent errors. Let each reading exceed the true transit time by the same small δ. Subtracting δ from the readings changes the inferred speeds, to first order, by

Δc₀ = (c₀² + u²)δ/L,
Δu = 2c₀uδ/L.

The temperature correction is ΔT = 2TΔc₀/c₀. For an assumed delay of 0.001 ms, T rises by 2.8 K and u by 0.050 m/s. The first shift exceeds σ_T; the second is smaller than σ_u.

Two transit times over one separation cannot determine c₀, u and δ together. Timing over a second separation removes the delay. If L_a and L_b are the two separations and δ is the same for both, the differences of the readings are

τ₊(L_a) − τ₊(L_b) = (L_a − L_b)/(c₀ + u),
τ₋(L_a) − τ₋(L_b) = (L_a − L_b)/(c₀ − u).

The inversion of A.7 then applies with L replaced by L_a − L_b and each time replaced by its difference.

A.10 Inferred parameters

Under the premises of A.1, the Euler limit and independent data errors without a common delay, the vapour has

T = 1100.0 ± 1.6 K,
u = 20.02 ± 0.28 m/s,
n = (1.317 ± 0.007) × 10²⁴ m⁻³.